# Does a hydrophobic silicon wafer have to be hydrogen terminated?

**Question**

After a dip in hydrofluoric acid my silicon wafer sheds water, and a drop on it stands at about 80°. I took this as proof that the surface is covered with Si–H bonds. A colleague objects that a film of hydrocarbon on ordinary oxide could give the same angle. Can one construct two such surfaces explicitly, with equal contact angles, and show by how much their infrared spectra differ?

**Answer**

Yes. The angle measures an energy per area, and different bonds can supply the same energy. I use "hydrophobic" as in wafer processing, for a surface that sheds water; the angle need not exceed 90°.

**What the drop measures**

Let \(\gamma\) be the surface tension of water, and \(\gamma_{sv}\), \(\gamma_{sl}\) the energies per area of the solid against vapour and against water. The work of adhesion, needed to pull water off unit area, is \(W=\gamma+\gamma_{sv}-\gamma_{sl}\). A drop with free area \(A\) and base area \(B\) has the energy

\[
F=\gamma A+(\gamma_{sl}-\gamma_{sv})B=\gamma A+(\gamma-W)B .
\]

Without gravity the drop is a spherical cap. With base radius \(a\), height \(h\) and \(s=a^2\), geometry gives \(A=\pi(s+h^2)\), \(B=\pi s\) and volume \(V=\pi(3hs+h^3)/6\). Hence

\[
F/\pi=(2\gamma-W)s+\gamma h^2 .
\]

At fixed volume \(3h\,ds+3(s+h^2)\,dh=0\), so \(ds/dh=-(s+h^2)/h\), and

\[
\frac1\pi\frac{dF}{dh}=\frac{s+h^2}{h}\left[\frac{2\gamma h^2}{s+h^2}-(2\gamma-W)\right].
\]

For a cap \(\tan(\theta/2)=h/a\), so \(h^2/(s+h^2)=\sin^2(\theta/2)=(1-\cos\theta)/2\). The bracket vanishes when

\[
W=\gamma(1+\cos\theta).
\]

This is a minimum: as \(h\) grows, \(a\) shrinks and \(\theta\) rises, so the bracket passes from negative to positive. A finite angle needs \(0<W<2\gamma\).

Gravity flattens the drop but leaves this angle alone. In a wedge of size \(\epsilon\) at the contact line, surface energy per unit length of line scales as \(\epsilon\), gravitational energy as \(\epsilon^3\). The second is negligible as \(\epsilon\to0\).

**Building the second surface**

Take a smooth surface with patches much smaller than the drop, and let the drop reach its lowest energy. Real contact lines can stick, which makes advancing and receding angles differ; that hysteresis is left out here. If material \(i\) covers the fraction \(f_i\), the wetted area contributes \(W=\sum_i f_iW_i\). Because \(\sum_i f_i=1\), the constant term cancels:

\[
\cos\theta=\sum_i f_i\cos\theta_i .
\]

Let clean oxide, hydride and hydrocarbon have the intrinsic angles \(\theta_{ox}\), \(\theta_H\), \(\theta_C\). Cover the fraction \(f\) of an oxide with hydrocarbon and demand the angle of a full hydride:

\[
f\cos\theta_C+(1-f)\cos\theta_{ox}=\cos\theta_H
\;\Rightarrow\;
f=\frac{\cos\theta_{ox}-\cos\theta_H}{\cos\theta_{ox}-\cos\theta_C}.
\]

For \(\theta_{ox}<\theta_H<\theta_C\) this lies between 0 and 1. At \(\theta_H=\theta_C\) the film must be complete; if the hydride angle were larger still, this hydrocarbon could not match it.

Rough typical angles are 10° for oxide, 80° for hydride and 105° for an alkyl film. Then

\[
f=\frac{0.985-0.174}{0.985+0.259}=0.652 .
\]

With \(\gamma=72\) mJ/m², the works of adhesion are 142.9 (oxide), 53.4 (hydrocarbon) and 84.5 mJ/m² (hydride). The patchy film gives \(0.652\times53.4+0.348\times142.9=84.5\) mJ/m², as required.

There is a whole family of such surfaces. Give a fraction \(x\) of the wafer to hydride and \(1-x\) to the patchy film. Both parts have the same \(W\), so the average does not depend on \(x\). At a fixed angle of 80°, hydride coverage can be anything from zero to complete.

The averaging was tested on a 2 microlitre drop over explicit stripes, with a period of 1/3000 of the base radius that the drop would have at 90°. The base was held circular and the total energy minimised. The minimum lay at 80.0° both for the film and for the half-hydride mixture.

**Where the bonds absorb**

A hydrogen atom of mass \(m\) is light, so first hold the rest of the molecule still. For a small stretch \(x\) the potential is \(kx^2/2\), and Newton's equation \(m\ddot x=-kx\) gives \(\omega_0=\sqrt{k/m}\).

I computed the potentials at the MP2/6-31G** level for disilane, Si₂H₆, and ethane, C₂H₆, standing in for the hydride and the film. Bond angles were tetrahedral, the Si–Si and C–C distances were fixed at 2.35 and 1.53 Å, and the common X–H length was optimised. The force constants are 19.58 eV/Å² for Si–H and 35.49 eV/Å² for C–H. The harmonic positions, \(\omega_0/(2\pi c)\), are 2299 and 3094 cm⁻¹. Their ratio, 1.35, equals \(\sqrt{35.49/19.58}\): the moving mass is the same, and the C–H bond is stiffer.

The lowest level spacing in the full computed potential is smaller, because the potential is not a parabola. It puts the bands at 2236 cm⁻¹ for Si–H and 2991 cm⁻¹ for C–H. These positions are used below.

The heavy atom does recoil, and hydrogens on the same atom are coupled by it. To size this, let a free atom of mass \(M\) carry three hydrogens along unit vectors \(\mathbf b_j\), with \(\mathbf b_i\cdot\mathbf b_j=-1/3\) for \(i\ne j\). The stretch is \(s_j=\mathbf b_j\cdot(\mathbf u_j-\mathbf u_X)\), where \(\mathbf u\) is a displacement. The forces are \(m\ddot{\mathbf u}_j=-ks_j\mathbf b_j\) and \(M\ddot{\mathbf u}_X=k\sum_i s_i\mathbf b_i\), so

\[
\ddot s_j=-\frac km s_j-\frac kM\sum_i(\mathbf b_i\cdot\mathbf b_j)s_i .
\]

When all stretches are equal, the sum is \((1-2/3)s_j=s_j/3\). When \(\sum_i s_i=0\), it is \((1+1/3)s_j=4s_j/3\). Thus

\[
\omega^2=\frac km\left(1+\frac{m}{3M}\right)
\quad\text{or}\quad
\omega^2=\frac km\left(1+\frac{4m}{3M}\right).
\]

The upward shifts are 13 to 53 cm⁻¹ for Si–H and 42 to 163 cm⁻¹ for C–H. They split each band but do not close the gap of 756 cm⁻¹.

**How strongly the bonds absorb**

I use Gaussian units. Stretching the bond changes the dipole by \(qx\), where \(q=|d\boldsymbol\mu/dr|\) is an effective charge, not the charge residing on the atom. If the light field \(E\) makes the angle \(\beta\) with this dipole change,

\[
m(\ddot x+\Gamma\dot x+\omega_0^2x)=q\cos\beta\,E .
\]

For a field varying as \(e^{-i\omega t}\), the dipole along the field is \(q\cos\beta\,x=\alpha E\), with

\[
\alpha=\frac{q^2\cos^2\beta}{m}\,\frac{1}{\omega_0^2-\omega^2-i\Gamma\omega}.
\]

The mean absorbed power is \(\tfrac12\omega\,\mathrm{Im}\,\alpha\,|E|^2\), and the incident flux is \(c|E|^2/(8\pi)\). Their ratio is the cross-section \(\sigma=4\pi\omega\,\mathrm{Im}\,\alpha/c\).

For random directions \(\langle\cos^2\beta\rangle=1/3\), since the squared direction cosines along three axes add to one. Therefore

\[
\sigma=\frac{4\pi q^2}{3mc}\,g(u),\qquad
g(u)=\frac{\Gamma}{u^2+\Gamma^2},\qquad
u=\omega-\frac{\omega_0^2}{\omega}.
\]

To integrate over \(\omega\) from 0 to infinity, substitute \(\omega\to\omega_0^2/\omega\). This turns \(u\) into \(-u\), leaves \(g\) unchanged and brings in the factor \(\omega_0^2/\omega^2\). Averaging the two forms of the integral,

\[
\int g\,d\omega=\frac12\int g\left(1+\frac{\omega_0^2}{\omega^2}\right)d\omega
=\frac12\int_{-\infty}^{\infty}\frac{\Gamma\,du}{u^2+\Gamma^2}=\frac\pi2 .
\]

So \(\int\sigma\,d\omega=2\pi^2q^2/(3mc)\). Since \(\omega=2\pi c\tilde\nu\), the strength on the wavenumber scale is

\[
S=\int\sigma\,d\tilde\nu=\frac{\pi q^2}{3mc^2}.
\]

Neither damping nor stiffness enters this area.

Quantum mechanics distributes the same total over transitions. To first order in the field, let \(c_n=v+iw\) be the amplitude of excited state \(n\), with energies counted from the ground state, \(\omega_n=(E_n-E_0)/\hbar\), and a real dipole matrix element \(\mu_n\) along the field. Then \(i\hbar\dot c_n=\hbar\omega_nc_n-\mu_nE\cos\omega t\). Its imaginary and real parts are

\[
\dot v=\omega_nw,\qquad
\dot w=-\omega_nv+\frac{\mu_nE}{\hbar}\cos\omega t .
\]

The induced dipole \(d_n=2\mu_nv\) therefore obeys

\[
\ddot d_n+\omega_n^2d_n=\frac{2\omega_n\mu_n^2}{\hbar}E\cos\omega t .
\]

This is the driven oscillator again, with \(q^2\cos^2\beta/m\) replaced by \(2\omega_n\mu_n^2/\hbar\). For a linear dipole \(\mu_n=q\cos\beta\,x_{n0}\), transition \(n\) thus carries the share \(2m\omega_n|x_{n0}|^2/\hbar\) of the strength. The shares add to one: with \([H,x]=-i\hbar p/m\),

\[
\sum_n(E_n-E_0)|x_{n0}|^2=\tfrac12\langle0|[x,[H,x]]|0\rangle=\frac{\hbar^2}{2m}.
\]

In the computed potentials the first transition has the share 0.984 for Si–H and 0.980 for C–H. Assigning it the whole strength overstates it by about 2%.

The MP2 effective charges are 0.330 \(e\) for Si–H and 0.158 \(e\) for C–H, which give \(S=1.75\times10^{-17}\) and \(4.01\times10^{-18}\) cm per bond. For these two molecules the ratio is \((0.330/0.158)^2=4.4\): the Si–H bond absorbs more because its dipole changes more on stretching.

**From one bond to a wafer**

Let light fall from air at normal incidence on a sheet of \(N\) bonds per area, lying on silicon of refractive index \(n\). The sheet is far thinner than the wavelength. The oxide under the hydrocarbon film is taken to be so too, and its small effect on the field is neglected. For unit incident field, continuity of the electric field gives \(1+r=t\). The magnetic field jumps by \(4\pi/c\) times the sheet current, which is the time derivative of the dipole per area, \(-i\omega N\alpha t\):

\[
(1-r)-nt=-\frac{4\pi i\omega N\alpha}{c}\,t .
\]

Insert \(r=t-1\):

\[
t=\frac{2}{1+n+y},\qquad y=-\frac{4\pi i\omega N\alpha}{c},\qquad \mathrm{Re}\,y=N\sigma .
\]

To first order in \(y\), the transmitted intensity falls by the fraction \(2N\sigma/(1+n)\). The decimal absorbance for one face and one passage is therefore

\[
\mathcal A=\frac{2N\sigma}{(1+n)\ln10}.
\]

As a test, a Fresnel calculation with a layer 0.3 nm thick agreed with this formula within 1% at the Si–H peak.

Near resonance \(u\approx2(\omega-\omega_0)\), so the band is a Lorentzian of full width \(\Gamma\) at half maximum. If \(\Delta\) is this width in wavenumbers, its peak is \(\sigma_0=2S/(\pi\Delta)\). I take \(\Delta=40\) cm⁻¹ for both bands and \(n=3.42\). The peak heights below scale as \(1/\Delta\), so a narrower band of the same strength is taller.

For the hydride, take \(N=1.0\times10^{15}\) cm⁻². Then \(\sigma_0=2.79\times10^{-19}\) cm² and

\[
\mathcal A_{\rm SiH}=\frac{2\times2.79\times10^{-4}}{4.42\times2.303}=5.5\times10^{-5}.
\]

For the film, let the patches be 0.5 nm thick with density 0.85 g/cm³ and composition CH₂. They hold \(3.65\times10^{15}\) C–H bonds per cm², or \(0.652\times3.65\times10^{15}=2.38\times10^{15}\) cm⁻² averaged over the wafer. With \(\sigma_0=6.39\times10^{-20}\) cm²,

\[
\mathcal A_{\rm CH}=\frac{2\times1.52\times10^{-4}}{4.42\times2.303}=3.0\times10^{-5}.
\]

The two surfaces compare as follows.

| Surface | Angle | Absorbance at 2236 cm⁻¹ | Absorbance at 2991 cm⁻¹ |
|---|---:|---:|---:|
| Hydride | 80° | 5.5 × 10⁻⁵ | below 10⁻⁷ |
| Hydrocarbon on oxide | 80° | below 10⁻⁷ | 3.0 × 10⁻⁵ |

The entries below 10⁻⁷ are tails of the other band, not extra bonds. The program extends the near-resonance Lorentzian that far, where it differs from the full \(g(u)\) by up to about 40% of the latter, so only a bound is given here. A half-and-half mixture keeps the angle of 80° and shows both bands at half height, about \(2.7\times10^{-5}\) and \(1.5\times10^{-5}\).

**How far the corrections reach**

*Wetting.* If the target angle is 3° lower or higher, with the other angles fixed, \(f\) becomes 0.61 or 0.69. Mixing on the molecular scale may also follow another rule. Suppose adhesion varies as the square root of a surface's own interaction strength, and that strength is what averages over area. Then \(W^2=\sum_i f_iW_i^2\), so \((1+\cos\theta)^2\) is averaged and \(f=0.756\). The C–H band grows by 16%, but an equal-angle film still exists.

Water can also feel silicon through the film. Let pairs attract as \(1/r^6\), with Hamaker constant \(A_H\), across a gap \(D\). Summing over two half-spaces, where \(z-D\) counts the pairs of layers at vertical separation \(z\), gives the extra adhesion

\[
\frac{A_H}{\pi^2}\int_D^\infty(z-D)\,dz\int_0^\infty\frac{2\pi s\,ds}{(s^2+z^2)^3}
=\frac{A_H}{2\pi}\int_D^\infty\frac{z-D}{z^4}\,dz=\frac{A_H}{12\pi D^2}.
\]

A rough excess over hydrocarbon of \(A_H=4\times10^{-20}\) J at \(D=0.5\) nm adds 4.2 mJ/m² over the patches and lowers the angle from 80° to 77.8°. This puts silicon directly beneath the film, although the example has oxide between them. A slightly larger \(f\) restores the match.

*Band heights.* Hartree–Fock, which omits electron correlation, gives \(q=0.391\,e\) and \(0.208\,e\). Relative to MP2 the strengths would rise by 40% for Si–H and 73% for C–H, so the heights are less certain than the positions. The basis affects the strengths too. At the same geometry, aug-cc-pVDZ raises the MP2 charge of C–H by about 0.002 \(e\) and its strength by about 3%; the shift for Si–H and for the force constants is not determined here. For C–H the choice of molecule matters more than this basis change. The film is CH₂, while ethane has only CH₃ groups. The central C–H bond of propane has \(q=0.172\,e\) at MP2/6-31G**, about 18% more strength, which would lift the C–H peak to about \(3.5\times10^{-5}\) and lower the ratio of strengths from 4.4 to about 3.7. The corresponding change for Si–H bonds with more silicon neighbours is not determined here. Curvature of the dipole function, evaluated at the Hartree–Fock level, adds 3% and 14% to the first transition. Echoes between the wafer faces, added as intensities, raise both absorbances by 28%. Local fields from neighbouring bonds are left out and not sized.

**Beside a real wafer**

Measured Si–H and C–H stretches lie at roughly 2100 and 2900 cm⁻¹. The computed positions are about 6% and 3% higher, and recoil would raise them further. Possible causes are the small basis, the remaining correlation error, the frozen rest of the molecule and the replacement of a surface by a small molecule; I have not separated them. The gap between the bands is nevertheless of the right size. The wetting angles, bond densities and line width are rough values for such surfaces, and a real hydrocarbon deposit need not form patches of uniform thickness.

Random bond direction is an assumption that can change the answer completely. It is a fair first guess for a rough, HF-dipped (100) face whose bonds tilt in many directions. On an ideally flat (111) face with upright Si–H bonds, the dipole change points along the normal. At normal incidence \(\cos\beta=0\), and the absorbance falls from \(5.5\times10^{-5}\) to zero although the hydride is complete. One then needs oblique light with an electric field component along the normal.

For your wafer, look for the Si–H band in a geometry that can excite it, and compare its area with that of a reference of known coverage and similar surface structure, measured in the same geometry. Absorbances of a few \(10^{-5}\) demand a stable baseline or many passages through the surface layer. A C–H band alone does not rule out hydride, because a hydride wafer can collect hydrocarbon from air. The 80° angle is compatible with your hydride, with your colleague's film, and with every mixture of the two constructed here. The numerical output below lists the values used.

## Calculated quantities

```
Molecular level: MP2/6-31G**, Si2H6 and C2H6
Si-H heavy-atom distance, input: 2.35 angstrom
Si-H bond length: 1.476 angstrom
Si-H force constant: 19.58 eV/angstrom^2
Si-H harmonic position: 2299 cm^-1
Si-H computed position: 2236 cm^-1
Si-H recoil shift, lowest: 13 cm^-1
Si-H recoil shift, highest: 53 cm^-1
Si-H effective charge, MP2: 0.330 e
Si-H effective charge, HF: 0.391 e
Si-H strength per bond: 1.750e-17 cm
Si-H fundamental share: 0.984
Si-H curved/linear dipole strength: 1.026
C-H heavy-atom distance, input: 1.53 angstrom
C-H bond length: 1.088 angstrom
C-H force constant: 35.49 eV/angstrom^2
C-H harmonic position: 3094 cm^-1
C-H computed position: 2991 cm^-1
C-H recoil shift, lowest: 42 cm^-1
C-H recoil shift, highest: 163 cm^-1
C-H effective charge, MP2: 0.158 e
C-H effective charge, HF: 0.208 e
C-H strength per bond: 4.013e-18 cm
C-H fundamental share: 0.980
C-H curved/linear dipole strength: 1.143
Wetting: rough typical inputs
Intrinsic angle, oxide: 10 deg
Intrinsic angle, hydride: 80 deg
Intrinsic angle, hydrocarbon: 105 deg
Water surface tension: 72 mJ/m^2
Adhesion, hydrocarbon: 53.4 mJ/m^2
Adhesion, oxide: 142.9 mJ/m^2
Adhesion, hydride: 84.5 mJ/m^2
Matching hydrocarbon fraction: 0.652
Striped film drop angle: 80.0 deg
Half-hydride mixture drop angle: 80.0 deg
Drop volume: 2 microlitre
Drop base radius: 1.07 mm
Fraction for angle 3 deg lower: 0.611
Fraction for angle 3 deg higher: 0.694
Fraction, molecular-scale mixing: 0.756
Hamaker excess, rough input: 4e-20 J
Angle with silicon attraction: 77.8 deg
Infrared: one face, one passage
Hydrocarbon thickness: 0.5 nm
Hydrocarbon density: 0.85 g/cm^3
Si-H bond density: 1.00e+15 cm^-2
C-H bond density inside patches: 3.65e+15 cm^-2
Silicon index: 3.42
Line width, both bands: 40 cm^-1
Hydride absorbance at Si-H: 5.47e-05
Film absorbance at Si-H: 2.09e-08
Hydride absorbance at C-H: 3.83e-08
Film absorbance at C-H: 2.99e-05
Band separation: 756 cm^-1
Absorbance gain from wafer echoes: 1.279
```
